# Constant ion current and the distorted depth scale of a multilayer: test program

```python
# Result under test: at constant ion current density j, material i erodes at
#   v_i = (j/e) Y_i / n_i   (Y_i atoms per ion, n_i atoms per volume),
# so a linear time-to-depth scale fixed by total depth D and total time T
# turns a true thickness d_i into d_i' = d_i (D/T) / v_i.
# A = copper (top layer of each period), B = tantalum, r = v_A / v_B.
# Lengths in nm, times in s, fluence in ions/nm2. Yields and densities are
# rough typical values for 1 keV argon ions, not measured results.
import itertools
import numpy as np
from scipy.constants import e as electron_charge

rng = np.random.default_rng(12345)
j_uA_cm2 = 50.0
flux = j_uA_cm2 * 1e-6 * 1e-14 / electron_charge   # ions / (nm2 s)
Y_A, Y_B = 3.0, 1.0
n_A, n_B = 85.0, 55.0
d_A, d_B, periods = 30.0, 20.0, 4

v_A, v_B = flux * Y_A / n_A, flux * Y_B / n_B
r = v_A / v_B
period = d_A + d_B
depth = np.tile([d_A, d_B], periods)
rates = np.tile([v_A, v_B], periods)
times = depth / rates
D, T = depth.sum(), times.sum()
mean_rate = D / T
app = mean_rate * times


def count_ions(thick, yields, densities, area=400.0):
    """Layer times from random single-ion removal of a finite atom stock."""
    result = []
    for d, y, n in zip(thick, yields, densities):
        atoms = int(round(area * n * d))
        draws = rng.poisson(y, int(1.5 * atoms / y) + 1000)
        removed = np.cumsum(draws)
        assert removed[-1] > atoms
        ions = np.searchsorted(removed, atoms) + 1
        result.append(ions / (area * flux))
    return np.array(result)


def linear_scale(thick, layer_times):
    return np.sum(thick) * layer_times / np.sum(layer_times)


# Periodic stack: counted atoms against the derived rates and thicknesses
yields = np.tile([Y_A, Y_B], periods)
densities = np.tile([n_A, n_B], periods)
counted = count_ions(depth, yields, densities)
assert np.allclose(counted, times, rtol=0.01)
f = d_A / period
f_app = f / (f + r * (1 - f))
counted_app = linear_scale(depth, counted)
assert np.allclose(counted_app[0::2], period * f_app, rtol=0.01)
assert np.allclose(counted_app[1::2], period * (1 - f_app), rtol=0.01)
assert d_A > d_B and counted_app[0] < counted_app[1]

# Irregular stack
odd = np.array([12.0, 35.0, 7.0, 18.0])
odd_v = np.array([v_A, v_B, v_A, v_B])
odd_formula = odd / odd_v * odd.sum() / np.sum(odd / odd_v)
odd_count = count_ions(odd, yields[:4], densities[:4])
assert np.allclose(linear_scale(odd, odd_count), odd_formula, rtol=0.01)

# Equal Y/n gives a true scale; equal Y with unequal n does not
pair = np.array([d_A, d_B])
same_rate = linear_scale(pair, count_ions(pair, [2, 1], [80, 40]))
assert np.allclose(same_rate, pair, rtol=0.01)
same_yield = linear_scale(pair, count_ions(pair, [2, 2], [n_A, n_B]))
expected_ratio = d_A * n_A / (d_B * n_B)
assert abs(same_yield[0] / same_yield[1] / expected_ratio - 1) < 0.01
assert abs(same_yield[0] - d_A) > 2.0

# A different stack with equal rates leaves the same record and crater depth
twin_n = np.full(2 * periods, 60.0)
twin_yield = mean_rate * twin_n / flux
twin_times = count_ions(app, twin_yield, twin_n)
assert np.allclose(twin_times, counted, rtol=0.015)
assert abs(app.sum() - D) < 1e-9

# Crater stopped at the lower face of the second copper layer
D_part, T_part = depth[:3].sum(), times[:3].sum()
part = times[:2] * D_part / T_part
part_count = linear_scale(depth[:3], counted[:3])[:2]
assert np.allclose(part, part_count, rtol=0.01)
assert part.sum() > period + 1

# Largest displacement: scan of bilayers, then random stacks
bound = abs(np.sqrt(r) - 1) / (np.sqrt(r) + 1)
f_worst = np.sqrt(r) / (1 + np.sqrt(r))
scan = np.linspace(0, 1, 100001)
t_top, t_low = scan / v_A, (1 - scan) / v_B
shift = np.abs(t_top / (t_top + t_low) - scan)
assert abs(shift.max() - bound) < 1e-8
assert abs(scan[shift.argmax()] - f_worst) < 1e-3
for _ in range(3000):
    m = rng.integers(2, 9)
    d = rng.exponential(1.0, m)
    v = np.where(rng.random(m) < 0.5, v_A, v_B)
    t = d / v
    moved = np.cumsum(t) / t.sum() - np.cumsum(d) / d.sum()
    assert np.max(np.abs(moved)) <= bound + 1e-12

# Two craters recover both rates from the counted record
def two_crater_rates(layer_times, first_depth, full_depth):
    system = np.array([[layer_times[0], 0.0],
                       [layer_times[0::2].sum(), layer_times[1::2].sum()]])
    return np.linalg.solve(system, [first_depth, full_depth])


found = two_crater_rates(counted, d_A, D)
assert np.allclose(found, [v_A, v_B], rtol=0.015)
crater_error = 1.0
base = two_crater_rates(times, d_A, D) * times[:2]
change_1 = two_crater_rates(times, d_A + crater_error, D) * times[:2] - base
change_2 = two_crater_rates(times, d_A, D + crater_error) * times[:2] - base
thickness_error = np.hypot(change_1, change_2)

# Mixing: surface zone of constant atom number, stirred at every step
mix_depth = 2.0
M = mix_depth * (n_A + n_B) / 2                    # atoms / nm2


def mixed_erosion(step, n_periods=5):
    edges = np.cumsum(np.tile([n_A * d_A, n_B * d_B], n_periods)).tolist()
    in_zone, entered, layer, trace = M, M, 0, []
    while layer < len(edges):
        frac = in_zone / M
        trace.append(frac)
        out_A = Y_A * frac * step
        out = out_A + Y_B * (1 - frac) * step
        in_zone += (out if layer % 2 == 0 else 0.0) - out_A
        entered += out
        if entered >= edges[layer]:
            layer += 1
    return np.array(trace)


step = 0.05
trace = mixed_erosion(step)
cross = np.nonzero(np.diff(np.sign(trace - 0.5)))[0]
ideal_A, ideal_B = n_A * d_A / Y_A, n_B * d_B / Y_B
half_width = (cross[2] - cross[1]) * step
excess = (1 - np.log(2)) * M * (1 / Y_B - 1 / Y_A)
assert abs((half_width - ideal_A) / excess - 1) < 0.02
mixed_period = (cross[3] - cross[1]) * step
assert abs(mixed_period / (ideal_A + ideal_B) - 1) < 1e-3
area_A = trace[cross[1]:cross[3]].sum() * step
assert abs(area_A / ideal_A - 1) < 2e-3
mix_shift = (half_width - ideal_A) / flux * mean_rate

# Linear current drift over the run, same total fluence
drift = 0.03
tau = np.linspace(0, 1, 200001)
dose = (tau + drift * tau**2 / 2) / (1 + drift / 2)
ideal_fraction = np.cumsum(times) / T
drift_moves = D * (np.interp(ideal_fraction, dose, tau) - ideal_fraction)
drift_shift = np.max(np.abs(drift_moves))
assert drift_shift <= D * drift / 8 * 1.001

# Copper grains: half erode faster and half slower, independent per layer
spread = 0.15
def grain_blur(layers):
    sums = [sum(times[0] / (1 + s * spread) for s in signs)
            for signs in itertools.product([-1, 1], repeat=layers)]
    return np.std(sums), np.mean(sums)


blur_1, mean_1 = grain_blur(1)
blur_N, mean_N = grain_blur(periods)
blur_formula = np.sqrt(periods) * times[0] * spread / (1 - spread**2)
assert abs(blur_N / blur_formula - 1) < 1e-10

# Error of the rough rate ratio
ratio_error = 0.20
low_r, high_r = r * (1 - ratio_error), r * (1 + ratio_error)
app_low_r = period * f / (f + low_r * (1 - f))
app_high_r = period * f / (f + high_r * (1 - f))

fmt = lambda x: " ".join(f"{q:.1f}" for q in x)
print(f"Ion current density: {j_uA_cm2:.0f} uA/cm2")
print(f"Ion flux: {flux:.3f} ions/(nm2 s)")
print(f"Yields Cu, Ta (rough): {Y_A:.1f}, {Y_B:.1f} atoms/ion")
print(f"Densities Cu, Ta (rough): {n_A:.0f}, {n_B:.0f} atoms/nm3")
print(f"True thicknesses Cu, Ta: {d_A:.1f}, {d_B:.1f} nm")
print(f"Periods: {periods}; total depth: {D:.1f} nm")
print(f"Erosion rates Cu, Ta: {v_A:.4f}, {v_B:.4f} nm/s")
print(f"Rate ratio r = v_Cu/v_Ta: {r:.3f}")
print(f"Layer times Cu, Ta: {times[0]:.1f}, {times[1]:.1f} s")
print(f"Total time: {T:.1f} s; mean rate: {mean_rate:.4f} nm/s")
print(f"Arithmetic depth-weighted rate: {f*v_A+(1-f)*v_B:.4f} nm/s")
print(f"True Cu fraction: {f:.3f}; apparent: {f_app:.3f}")
print(f"Apparent thicknesses Cu, Ta: {app[0]:.2f}, {app[1]:.2f} nm")
print(f"Counted-atom apparent Cu, Ta (first period): "
      f"{counted_app[0]:.2f}, {counted_app[1]:.2f} nm")
print(f"Interface times: {fmt(np.cumsum(times))} s")
print(f"True interface depths: {fmt(np.cumsum(depth))} nm")
print(f"Apparent interface depths: {fmt(np.cumsum(app))} nm")
print(f"First-interface displacement: {app[0]-d_A:.2f} nm")
print(f"Cu-rate scale: Ta layer {v_A*times[1]:.2f} nm, "
      f"total {v_A*T:.1f} nm")
print(f"Ta-rate scale: Cu layer {v_B*times[0]:.2f} nm, "
      f"total {v_B*T:.1f} nm")
print(f"Crater stopped below second Cu: depth {D_part:.1f} nm, "
      f"time {T_part:.1f} s")
print(f"  mean rate {D_part/T_part:.4f} nm/s; apparent Cu, Ta, period: "
      f"{part[0]:.2f}, {part[1]:.2f}, {part.sum():.2f} nm")
print(f"Largest displacement / total depth: {bound:.4f}")
print(f"  at true Cu-on-Ta fraction {f_worst:.3f}; "
      f"for this total depth {bound*D:.1f} nm")
print(f"  for a single period {bound*period:.2f} nm")
print(f"Equal yields, unequal densities: apparent Cu, Ta thickness "
      f"{same_yield[0]:.2f}, {same_yield[1]:.2f} nm (counted)")
print(f"Two-crater rates from counted record Cu, Ta: "
      f"{found[0]:.4f}, {found[1]:.4f} nm/s")
print(f"Assumed crater-depth uncertainty: {crater_error:.1f} nm")
print(f"  resulting Cu, Ta thickness uncertainty: "
      f"{thickness_error[0]:.2f}, {thickness_error[1]:.2f} nm")
print(f"Mixing zone: {mix_depth:.1f} nm, {M:.0f} atoms/nm2")
print(f"  inner Cu half-composition width change: "
      f"{(half_width-ideal_A)/flux:.2f} s, {mix_shift:.2f} nm apparent")
print(f"  same change from formula: {excess/flux:.2f} s")
print(f"  mixed / ideal period time: "
      f"{mixed_period/(ideal_A+ideal_B):.5f}")
print(f"  integrated / ideal Cu width: {area_A/ideal_A:.5f}")
print(f"Current rise {100*drift:.0f} %: largest interface shift "
      f"{drift_shift:.2f} nm")
print(f"Cu grain yield spread {100*spread:.0f} %: rms blur below "
      f"first Cu {blur_1:.1f} s, {blur_1*mean_rate:.2f} nm apparent")
print(f"  below last Cu: {blur_N:.1f} s, "
      f"{blur_N*mean_rate:.2f} nm apparent")
print(f"  mean lengthening of one Cu layer: {mean_1-times[0]:.2f} s, "
      f"{(mean_1-times[0])*mean_rate:.2f} nm at the unchanged mean rate")
print(f"Rate ratio lower/higher by {100*ratio_error:.0f} %: "
      f"apparent Cu {app_low_r:.2f} / {app_high_r:.2f} nm")
print("all good")
```

It prints:

```
Ion current density: 50 uA/cm2
Ion flux: 3.121 ions/(nm2 s)
Yields Cu, Ta (rough): 3.0, 1.0 atoms/ion
Densities Cu, Ta (rough): 85, 55 atoms/nm3
True thicknesses Cu, Ta: 30.0, 20.0 nm
Periods: 4; total depth: 200.0 nm
Erosion rates Cu, Ta: 0.1101, 0.0567 nm/s
Rate ratio r = v_Cu/v_Ta: 1.941
Layer times Cu, Ta: 272.4, 352.5 s
Total time: 2499.4 s; mean rate: 0.0800 nm/s
Arithmetic depth-weighted rate: 0.0888 nm/s
True Cu fraction: 0.600; apparent: 0.436
Apparent thicknesses Cu, Ta: 21.79, 28.21 nm
Counted-atom apparent Cu, Ta (first period): 21.82, 28.15 nm
Interface times: 272.4 624.8 897.2 1249.7 1522.1 1874.5 2146.9 2499.4 s
True interface depths: 30.0 50.0 80.0 100.0 130.0 150.0 180.0 200.0 nm
Apparent interface depths: 21.8 50.0 71.8 100.0 121.8 150.0 171.8 200.0 nm
First-interface displacement: -8.21 nm
Cu-rate scale: Ta layer 38.82 nm, total 275.3 nm
Ta-rate scale: Cu layer 15.45 nm, total 141.8 nm
Crater stopped below second Cu: depth 80.0 nm, time 897.2 s
  mean rate 0.0892 nm/s; apparent Cu, Ta, period: 24.29, 31.43, 55.71 nm
Largest displacement / total depth: 0.1643
  at true Cu-on-Ta fraction 0.582; for this total depth 32.9 nm
  for a single period 8.22 nm
Equal yields, unequal densities: apparent Cu, Ta thickness 34.95, 15.05 nm (counted)
Two-crater rates from counted record Cu, Ta: 0.1101, 0.0568 nm/s
Assumed crater-depth uncertainty: 1.0 nm
  resulting Cu, Ta thickness uncertainty: 1.00, 1.03 nm
Mixing zone: 2.0 nm, 140 atoms/nm2
  inner Cu half-composition width change: 9.13 s, 0.73 nm apparent
  same change from formula: 9.18 s
  mixed / ideal period time: 0.99997
  integrated / ideal Cu width: 1.00003
Current rise 3 %: largest interface shift 0.74 nm
Cu grain yield spread 15 %: rms blur below first Cu 41.8 s, 3.34 nm apparent
  below last Cu: 83.6 s, 6.69 nm apparent
  mean lengthening of one Cu layer: 6.27 s, 0.50 nm at the unchanged mean rate
Rate ratio lower/higher by 20 %: apparent Cu 24.57 / 19.59 nm
all good
```
